# Piezoelectric field in an InGaAs well on GaAs(111) and (001): verification in Python

```python
"""Piezoelectric field of a strained In(0.15)Ga(0.85)As well on GaAs.
Result under test: P_i = 2 e14 e_jk (i, j, k all different) gives
  (111): P = 2 sqrt(3) e14 e_xy along [111], field = -P/(eps0 eps_r)
         for thick barriers, of order 1e5 V/cm;
  (001): P = 0.
Symbols: e_par, e_perp = strain in the plane and along the normal n;
e_xy = tensor shear strain in cubic axes; C11, C12, C44 = elastic
constants (GPa); e14 = piezoelectric constant (C/m^2); P = polarization.
Material inputs are rough two-figure values for the alloy.
"""
import itertools
import numpy as np
from scipy.constants import epsilon_0

x_in = 0.15
mismatch_binary = 0.072
C11, C12, C44 = 110.0, 52.0, 56.0
e14 = -0.14
eps_r = 13.0
L_well, L_barrier = 10e-9, 200e-9

misfit = x_in * mismatch_binary
e_par = -misfit / (1 + misfit)
n111 = np.ones(3) / np.sqrt(3)
n001 = np.array([0.0, 0.0, 1.0])

# Point group: signed permutations that map the four bonds to themselves
bonds = {(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)}
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        M = np.zeros((3, 3), dtype=int)
        for row in range(3):
            M[row, perm[row]] = signs[row]
        if {tuple(int(v) for v in M @ np.array(b)) for b in bonds} == bonds:
            group.append(M)
assert len(group) == 24

# Invariant part of a random third-rank tensor symmetric in its last pair
rng = np.random.default_rng(4)
raw = rng.normal(size=(3, 3, 3))
raw = raw + raw.transpose(0, 2, 1)
invariant = sum(np.einsum('ai,bj,ck,ijk->abc', M, M, M, raw)
                for M in group) / len(group)
assert abs(invariant[0, 1, 2]) > 1e-3
piezo = e14 * invariant / invariant[0, 1, 2]
for i, j, k in itertools.product(range(3), repeat=3):
    expected = e14 if len({i, j, k}) == 3 else 0.0
    assert abs(piezo[i, j, k] - expected) < 1e-12


def polarization(strain):
    """Contract the full symmetry-derived tensor with the strain."""
    return np.einsum('ijk,jk->i', piezo, strain)


def strain_tensor(d, n):
    """All strains compatible with the fixed in-plane lattice."""
    return e_par * np.eye(3) + (np.outer(d, n) + np.outer(n, d)) / 2


def relaxed_strain(n, with_field=False):
    """Minimize the quadratic energy density over the free vector d."""
    def energy(d):
        s = strain_tensor(d, n)
        a, b, c = np.diag(s)
        u = C11 / 2 * (a*a + b*b + c*c) + C12 * (a*b + b*c + c*a)
        u += 2 * C44 * (s[0, 1]**2 + s[1, 2]**2 + s[2, 0]**2)
        if with_field:
            normal_p = polarization(s) @ n
            u += normal_p**2 / (2 * epsilon_0 * eps_r) / 1e9
        return u
    unit = np.eye(3)
    zero = energy(np.zeros(3))
    grad = np.array([(energy(v) - energy(-v)) / 2 for v in unit])
    hess = np.array([[energy(v + w) - energy(v) - energy(w) + zero
                      for w in unit] for v in unit])
    d = -np.linalg.solve(hess, grad)
    return strain_tensor(d, n), d


# Strain: closed formulas against energy minimization
bulk_sum = C11 + 2 * C12
delta111 = -3 * e_par * bulk_sum / (bulk_sum + 4 * C44)
e_xy = delta111 / 3
e_perp111 = e_par + delta111
e_perp001 = -2 * C12 / C11 * e_par
s111, d111 = relaxed_strain(n111)
s001, d001 = relaxed_strain(n001)
assert np.allclose(d111, delta111 * n111, atol=1e-12)
assert np.allclose(d001, (e_perp001 - e_par) * n001, atol=1e-12)
for i, j in ((0, 1), (1, 2), (2, 0)):
    assert abs(s111[i, j] - e_xy) < 1e-12
    assert abs(s001[i, j]) < 1e-12
assert abs(n111 @ s111 @ n111 - e_perp111) < 1e-12
assert e_par < 0 < e_xy

# Polarization: formula against the full tensor contraction
P_component = 2 * e14 * e_xy
P111 = np.sqrt(3) * P_component
P001 = polarization(s001)
assert np.allclose(polarization(s111), P111 * n111, atol=1e-13)
assert np.linalg.norm(P001) < 1e-13

# Polar vectors allowed by the operations that survive each strain
allowed = {}
for name, strain in (('111', s111), ('001', s001)):
    kept = [M for M in group if np.allclose(M @ strain @ M.T, strain,
                                            atol=1e-10)]
    allowed[name] = (len(kept), sum(kept) / len(kept))
assert np.allclose(allowed['111'][1], np.outer(n111, n111))
assert np.allclose(allowed['001'][1], 0)


def layer_fields(P, eps_w, eps_b):
    """Well and barrier field from continuity of D and zero bias."""
    well = -P * L_barrier / (epsilon_0 * (eps_w*L_barrier + eps_b*L_well))
    return well, -well * L_well / L_barrier


def poisson_fields(P, eps_w, eps_b):
    """Same fields from a discretized Poisson equation, grounded ends."""
    h = 0.5e-9
    nb, nw = round(L_barrier / 2 / h), round(L_well / h)
    eps = np.r_[np.full(nb, eps_b), np.full(nw, eps_w), np.full(nb, eps_b)]
    pol = np.r_[np.zeros(nb), np.full(nw, P / epsilon_0), np.zeros(nb)]
    m = len(eps) - 1
    A = np.diag(-(eps[1:] + eps[:-1]))
    A += np.diag(eps[1:-1], 1) + np.diag(eps[1:-1], -1)
    assert A.shape == (m, m)
    phi = np.r_[0.0, np.linalg.solve(A, h * np.diff(pol)), 0.0]
    field = -np.diff(phi) / h
    return field[nb + nw // 2], field[nb // 2]


for eps_b in (eps_r, 9.0):
    assert np.allclose(layer_fields(P111, eps_r, eps_b),
                       poisson_fields(P111, eps_r, eps_b), rtol=1e-7)
F_well, F_barrier = layer_fields(P111, eps_r, eps_r)
F_limit = -P111 / (epsilon_0 * eps_r)
F_component = -P_component / (epsilon_0 * eps_r)
assert 1e5 < F_limit / 100 < 5e5

# Back-action of the field on the strain
g = 2 * e14 / np.sqrt(3)
C_normal = (bulk_sum + 4 * C44) / 3
coupling = g**2 / (epsilon_0 * eps_r * C_normal * 1e9)
s_coupled, _ = relaxed_strain(n111, with_field=True)
F_coupled = -(polarization(s_coupled) @ n111) / (epsilon_0 * eps_r)
assert abs(F_coupled / F_limit - 1 / (1 + coupling)) < 1e-10
assert coupling < 0.01

print(f"In fraction x: {x_in:.2f}")
print(f"InAs-GaAs lattice mismatch (rough input): {100*mismatch_binary:.1f} %")
print(f"C11, C12, C44 (rough inputs): {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"e14 (rough input): {e14:.2f} C/m^2")
print(f"relative permittivity (rough input): {eps_r:.0f}")
print(f"vacuum permittivity: {epsilon_0:.4e} F/m")
print(f"well width: {L_well*1e9:.0f} nm")
print(f"total barrier thickness: {L_barrier*1e9:.0f} nm")
print(f"misfit f: {100*misfit:.3f} %")
print(f"in-plane strain e_par: {100*e_par:.3f} %")
print(f"(111) C11+2C12: {bulk_sum:.0f} GPa")
print(f"(111) C11+2C12+4C44: {bulk_sum+4*C44:.0f} GPa")
print(f"(111) Delta = e_perp-e_par: {100*delta111:.3f} %")
print(f"(111) normal strain e_perp: {100*e_perp111:.3f} %")
print(f"(111) shear strain e_xy: {100*e_xy:.3f} %")
print(f"(111) one component P_x: {P_component:.3e} C/m^2")
print(f"(111) full P along [111]: {P111:.3e} C/m^2")
print(f"field from one component alone: {F_component/100:.2e} V/cm")
print(f"(111) field, thick barriers: {F_limit/100:.2e} V/cm")
print(f"(111) same field in SI: {F_limit:.2e} V/m")
print(f"(111) well field, finite barriers: {F_well/100:.2e} V/cm")
print(f"(111) barrier field, finite barriers: {F_barrier/100:.2e} V/cm")
print(f"size of potential drop over well, thick barriers: "
      f"{abs(F_limit)*L_well*1000:.0f} mV")
print(f"back-action g: {g:.3f} C/m^2")
print(f"back-action C_n: {C_normal:.1f} GPa")
print(f"back-action g^2/(eps0 eps_r C_n): {coupling:.2e} (no unit)")
print(f"field reduction by back-action: {100*(1-F_coupled/F_limit):.2f} %")
print(f"(001) normal strain e_perp: {100*e_perp001:.3f} %")
print(f"(001) largest shear strain: "
      f"{max(abs(s001[0,1]), abs(s001[1,2]), abs(s001[2,0])):.1e} (no unit)")
print(f"(001) size of P: {np.linalg.norm(P001):.1e} C/m^2")
print(f"symmetry operations left, (111): {allowed['111'][0]}")
print(f"symmetry operations left, (001): {allowed['001'][0]}")
print("no test failed")
```

Running it gives:

```
In fraction x: 0.15
InAs-GaAs lattice mismatch (rough input): 7.2 %
C11, C12, C44 (rough inputs): 110, 52, 56 GPa
e14 (rough input): -0.14 C/m^2
relative permittivity (rough input): 13
vacuum permittivity: 8.8542e-12 F/m
well width: 10 nm
total barrier thickness: 200 nm
misfit f: 1.080 %
in-plane strain e_par: -1.068 %
(111) C11+2C12: 214 GPa
(111) C11+2C12+4C44: 438 GPa
(111) Delta = e_perp-e_par: 1.566 %
(111) normal strain e_perp: 0.498 %
(111) shear strain e_xy: 0.522 %
(111) one component P_x: -1.462e-03 C/m^2
(111) full P along [111]: -2.532e-03 C/m^2
field from one component alone: 1.27e+05 V/cm
(111) field, thick barriers: 2.20e+05 V/cm
(111) same field in SI: 2.20e+07 V/m
(111) well field, finite barriers: 2.09e+05 V/cm
(111) barrier field, finite barriers: -1.05e+04 V/cm
size of potential drop over well, thick barriers: 220 mV
back-action g: -0.162 C/m^2
back-action C_n: 146.0 GPa
back-action g^2/(eps0 eps_r C_n): 1.56e-03 (no unit)
field reduction by back-action: 0.16 %
(001) normal strain e_perp: 1.010 %
(001) largest shear strain: 1.2e-19 (no unit)
(001) size of P: 4.6e-20 C/m^2
symmetry operations left, (111): 6
symmetry operations left, (001): 8
no test failed
```
